# Frozen and relaxed electrons when a proton reaches a hydrogen atom: a numerical check

```python
"""
Proton at distance R from a hydrogen nucleus, with one electron.
Result under test: after removing the nuclear repulsion 1/R, the interaction
energy at R -> 0 is -1 hartree for a frozen 1s density and -3/2 hartree for
the exact H2+ ground state; relaxation (exact minus frozen) is -1/2 hartree.
Atomic units are used inside; printed energies are in eV and lengths in
angstrom, except where a label says otherwise.
W = frozen interaction without 1/R; E = electronic energy of H2+ without 1/R;
X = E + 1/2 = exact interaction without 1/R; D = X - W = relaxation energy.
gerade / ungerade = even / odd under inversion of the electron's position
through the midpoint between the nuclei.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.laguerre import laggauss
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants, fine_structure
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_laguerre, eval_genlaguerre, eval_legendre
from pyscf import gto

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
PROTON_MASS = physical_constants["proton-electron mass ratio"][0]


def inverse_distance_formula(zeta, d):
    """Mean 1/distance from a point at d to a 1s charge of exponent zeta."""
    return 1 / d - np.exp(-2 * zeta * d) * (zeta + 1 / d)


def inverse_distance_quadrature(zeta, d):
    """Same mean from its definition, integrated around the outside point."""
    node, weight = leggauss(200)
    total = 0.0
    for low, high in ((0.0, d), (d, d + 20 / zeta)):
        s = low + (high - low) * (node + 1) / 2
        ws = weight * (high - low) / 2
        r = np.sqrt(np.maximum(
            s[:, None]**2 + d**2 + 2 * d * s[:, None] * node, 0))
        total += (ws * s) @ np.exp(-2 * zeta * r) @ weight
    return 2 * zeta**3 * total


def frozen(R):
    return -inverse_distance_formula(1.0, R)


def two_centre(R, odd=0, kappa=2.0, nrad=24, nang=10):
    """Two lowest H2+ sigma energies of one parity; kinetic energy of the lower.

    Basis: Laguerre functions in xi times Legendre polynomials in eta,
    where xi=(ra+rb)/R and eta=(ra-rb)/R.
    """
    a = kappa * R / 2
    x, w = laggauss(64)
    xi = 1 + x / (2 * a)
    w = w / (2 * a)
    n = np.arange(nrad)
    f = eval_laguerre(n[:, None], x[None, :])
    df = np.zeros_like(f)
    df[1:] = -eval_genlaguerre(n[1:, None] - 1, 1.0, x[None, :])
    df = 2 * a * (df - f / 2)
    ell = 2 * np.arange(nang) + odd
    eta, we = leggauss(40)
    p = np.sqrt(ell + 0.5)[:, None] * eval_legendre(ell[:, None], eta[None, :])
    eta2 = (p * we * eta**2) @ p.T
    one = np.eye(nang)
    plain = (f * w) @ f.T
    overlap = np.kron((f * w * xi**2) @ f.T, one) - np.kron(plain, eta2)
    kinetic = (2 / R**2) * (np.kron((df * w * (xi**2 - 1)) @ df.T, one)
                            + np.kron(plain, np.diag(ell * (ell + 1.0))))
    attraction = (-4 / R) * np.kron((f * w * xi) @ f.T, one)
    energy, vec = eigh(kinetic + attraction, overlap, subset_by_index=[0, 1])
    return energy, vec[:, 0] @ kinetic @ vec[:, 0]


def gerade(R):
    return two_centre(R)[0][0]


def ungerade(R):
    return two_centre(R, odd=1, kappa=1.0)[0][0]


# Shell formula against direct quadrature, for both exponents in use
for zeta in (1.0, 2.0):
    for d in (0.1, 0.5, 1.5, 3.0):
        assert abs(inverse_distance_formula(zeta, d)
                   - inverse_distance_quadrature(zeta, d)) < 2e-6

# Symbolic limits of the frozen energy and of the upper bound
Rs = sp.symbols("R", positive=True)
W_sym = sp.exp(-2 * Rs) * (1 + 1 / Rs) - 1 / Rs
frozen_contact = float(sp.limit(W_sym, Rs, 0))
assert frozen_contact == -1.0
series = sp.series(W_sym, Rs, 0, 3).removeO()
assert sp.simplify(series - (-1 + sp.Rational(2, 3) * Rs**2)) == 0

# Energy of a 1s orbital of exponent z around charge 2, from its definition
r, z = sp.symbols("r z", positive=True)
orbital = sp.sqrt(z**3 / sp.pi) * sp.exp(-z * r)
T_sym = sp.integrate(sp.expand(2 * sp.pi * r**2 * sp.diff(orbital, r)**2),
                     (r, 0, sp.oo))
V_sym = sp.integrate(sp.expand(-8 * sp.pi * r * orbital**2), (r, 0, sp.oo))
assert sp.simplify(T_sym + V_sym - (z**2 / 2 - 2 * z)) == 0
best = sp.solve(sp.diff(sp.simplify(T_sym + V_sym), z), z)
assert best == [2]
T1, T2 = (float(T_sym.subs(z, k)) for k in (1, 2))
V1, V2 = (float(V_sym.subs(z, k)) for k in (1, 2))
upper_limit = T2 + 4 * frozen_contact
assert abs(upper_limit - (T2 + V2)) < 1e-12
exact_contact = upper_limit + 0.5
relax_contact = exact_contact - frozen_contact

# Numerical H2+: convergence and an independent Gaussian-basis calculation
R_test = 0.1 / BOHR
basis_change = abs(gerade(R_test) - two_centre(R_test, nrad=32, nang=12)[0][0])
assert basis_change < 1e-6
mol = gto.M(atom="H 0 0 0; H 0 0 2", unit="Bohr", basis="cc-pvqz",
            charge=1, spin=1, verbose=0)
h_core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
E_gauss = eigh(h_core, mol.intor("int1e_ovlp"), eigvals_only=True)[0]
gauss_excess = E_gauss - gerade(2.0)
assert 0 < gauss_excess < 5e-4

# Bounds, sign of relaxation and contact limits against the diagonalization
for R in (0.01, 0.05, 0.2, 0.5, 1.0, 2.0, 4.0):
    E = gerade(R)
    assert -2 - 1e-8 <= E <= 2 + 4 * frozen(R) + 1e-8
    assert E + 0.5 - frozen(R) < 0
R_small = 0.01
E_small, T_small = two_centre(R_small)
D_small = E_small[0] + 0.5 - frozen(R_small)
assert abs(E_small[0] + 0.5 - exact_contact) < 4e-4
assert abs(D_small - relax_contact) < 4e-4
assert abs(T_small - T2) < 2e-3
assert abs(E_small[0] - T_small - V2) < 3e-3
X_u_small = ungerade(R_small) + 0.5
assert abs(X_u_small) < 1e-3

# At large distance the two parity states have nearly the same energy
R_far = 8.0 / BOHR
far_gap = ungerade(R_far) - gerade(R_far)
assert 0 < far_gap < 1e-4

print("CONTACT LIMITS, 1/R removed (hartree; eV)")
for name, value in (("frozen", frozen_contact), ("exact", exact_contact),
                    ("relaxation", relax_contact)):
    print(f"{name}: {value:.3f} hartree; {value * HARTREE:.3f} eV")
print(f"kinetic change at contact: {(T2 - T1) * HARTREE:.3f} eV")
print(f"potential change at contact: {(V2 - V1) * HARTREE:.3f} eV")
print(f"numerical check distance: {R_small * BOHR:.5f} angstrom")
print(f"numerical relaxation there: {D_small * HARTREE:.3f} eV")
print(f"numerical ungerade X there: {X_u_small * HARTREE:.3f} eV")
print(f"basis change at 0.1 angstrom: {basis_change * HARTREE:.1e} eV")
print(f"Gaussian-basis excess, R={2 * BOHR:.3f} angstrom: "
      f"{gauss_excess * HARTREE:.4f} eV")

print("TABLE: R (angstrom); W, X, D (eV)")
for R_ang in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0):
    R = R_ang / BOHR
    W, X = frozen(R), gerade(R) + 0.5
    print(f"{R_ang:.2f}; {W * HARTREE:.3f}, {X * HARTREE:.3f}, "
          f"{(X - W) * HARTREE:.3f}")
print("BOUNDS ON D: R (angstrom); lower, upper (eV)")
for R_ang in (0.01, 0.05):
    W = frozen(R_ang / BOHR)
    print(f"{R_ang:.2f}; {(-1.5 - W) * HARTREE:.3f}, "
          f"{(2.5 + 3 * W) * HARTREE:.3f}")

R = 0.1 / BOHR
print("FULL INTERACTION AT 0.10 angstrom, 1/R included (eV)")
print(f"nuclear repulsion: {HARTREE / R:.2f} eV")
print(f"frozen: {(1 / R + frozen(R)) * HARTREE:.2f} eV")
print(f"exact gerade: {(1 / R + gerade(R) + 0.5) * HARTREE:.2f} eV")
print(f"exact ungerade: {(1 / R + ungerade(R) + 0.5) * HARTREE:.2f} eV")

# Head-on collision with a free hydrogen atom at rest; equal masses
E_lab = 250.0
E_cm = E_lab / 2
potentials = {
    "frozen": lambda q: 1 / q + frozen(q),
    "gerade": lambda q: 1 / q + gerade(q) + 0.5,
    "ungerade": lambda q: 1 / q + ungerade(q) + 0.5,
}
turning = {name: brentq(lambda q: V(q) - E_cm / HARTREE, 0.1, 0.5, xtol=1e-9)
           for name, V in potentials.items()}
assert turning["gerade"] < turning["frozen"] < turning["ungerade"]
print("HEAD-ON COLLISION")
print(f"laboratory energy: {E_lab:.0f} eV")
print(f"centre-of-mass energy: {E_cm:.0f} eV")
for name, q in turning.items():
    print(f"closest approach, {name}: {q * BOHR:.4f} angstrom")

# Sizes of effects outside the clamped, nonrelativistic ground-state curve
speed = np.sqrt(2 * E_lab / HARTREE / PROTON_MASS)
levels = two_centre(turning["gerade"])[0]
gap = levels[1] - levels[0]
adiabatic_number = gap * 1.0 / speed
assert adiabatic_number > 5
mass_shift = T2 / (2 * PROTON_MASS) - T1 / PROTON_MASS


def relativistic_shift(charge):
    za = charge * fine_structure
    return (np.sqrt(1 - za**2) - 1) / fine_structure**2 + charge**2 / 2


rel_shift = relativistic_shift(2) - relativistic_shift(1)
assert max(abs(mass_shift), abs(rel_shift)) < 0.01 * abs(relax_contact)
print("NEGLECTED EFFECTS")
print(f"gerade-ungerade gap at 8 angstrom: {far_gap * HARTREE:.5f} eV")
print(f"proton speed / H electron speed: {speed:.3f}")
print(f"gap to next gerade sigma state at closest approach: {gap * HARTREE:.2f} eV")
print(f"passage length for estimate: {BOHR:.3f} angstrom")
print(f"gap times passage time / hbar: {adiabatic_number:.1f}")
print(f"finite-mass shift of contact interaction: {mass_shift * HARTREE:.4f} eV")
print(f"relativistic shift of contact interaction: {rel_shift * HARTREE:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
CONTACT LIMITS, 1/R removed (hartree; eV)
frozen: -1.000 hartree; -27.211 eV
exact: -1.500 hartree; -40.817 eV
relaxation: -0.500 hartree; -13.606 eV
kinetic change at contact: 40.817 eV
potential change at contact: -54.423 eV
numerical check distance: 0.00529 angstrom
numerical relaxation there: -13.600 eV
numerical ungerade X there: -0.000 eV
basis change at 0.1 angstrom: 7.5e-09 eV
Gaussian-basis excess, R=1.058 angstrom: 0.0031 eV
TABLE: R (angstrom); W, X, D (eV)
0.05; -27.064, -40.283, -13.219
0.10; -26.673, -39.046, -12.372
0.20; -25.410, -35.794, -10.383
0.50; -20.335, -26.632, -6.297
1.00; -13.449, -17.175, -3.725
2.00; -7.182, -8.623, -1.441
BOUNDS ON D: R (angstrom); lower, upper (eV)
0.01; -13.612, -13.587
0.05; -13.753, -13.163
FULL INTERACTION AT 0.10 angstrom, 1/R included (eV)
nuclear repulsion: 144.00 eV
frozen: 117.32 eV
exact gerade: 104.95 eV
exact ungerade: 143.93 eV
HEAD-ON COLLISION
laboratory energy: 250 eV
centre-of-mass energy: 125 eV
closest approach, frozen: 0.0949 angstrom
closest approach, gerade: 0.0876 angstrom
closest approach, ungerade: 0.1151 angstrom
NEGLECTED EFFECTS
gerade-ungerade gap at 8 angstrom: 0.00017 eV
proton speed / H electron speed: 0.100
gap to next gerade sigma state at closest approach: 39.57 eV
passage length for estimate: 0.529 angstrom
gap times passage time / hbar: 14.5
finite-mass shift of contact interaction: 0.0074 eV
relativistic shift of contact interaction: -0.0027 eV
all assertions hold
```
